# Spatial Coherence at the Mask from a Uniform Circular Source

Let two distant point sources of equal strength, fluctuating independently, light a mask. One sends a plane wave with direction cosine $+s_0$ along $x$, the other a plane wave with $-s_0$. With wavenumber $k=2\pi/\lambda$, the scalar field on the mask is

$$U(x)=A\,e^{iks_0x}+B\,e^{-iks_0x},$$

where $\langle|A|^2\rangle=\langle|B|^2\rangle=I_0$ and $\langle AB^*\rangle=0$. The brackets denote an average over the fluctuations. For two points separated by $\Delta=x_1-x_2$, the cross terms drop out of the average product:

$$\langle U(x_1)U^*(x_2)\rangle=I_0\left(e^{iks_0\Delta}+e^{-iks_0\Delta}\right)=2I_0\cos(ks_0\Delta).$$

The mean intensity at each point is $2I_0$, so the normalized correlation is $\cos(ks_0\Delta)$. Each wave by itself is fully coherent across the mask. Coherence is lost because the two waves carry different phase differences between the same two points, and their contributions partly cancel. At $\Delta=\lambda/(4s_0)$ the phase differences are $+\pi/2$ and $-\pi/2$, and the cancellation is complete.

An extended incoherent source adds many such contributions, one for each source point. The quantity to be found is the normalized mutual intensity

$$\mu(\mathbf r_1,\mathbf r_2)=\frac{\langle U(\mathbf r_1)U^*(\mathbf r_2)\rangle}{\sqrt{I(\mathbf r_1)I(\mathbf r_2)}},\qquad I(\mathbf r)=\langle|U(\mathbf r)|^2\rangle .$$

The time factor is $e^{-i\omega t}$, so an outgoing spherical wave varies as $e^{ikR}/R$. The light is quasi-monochromatic: path differences between interfering contributions are much shorter than the coherence length. The treatment is scalar and, at first, paraxial.

In Köhler illumination the source lies in the front focal plane of a condenser of focal length $f$, and the mask lies in the back focal plane. Let $\boldsymbol\xi$, $\mathbf u$ and $\mathbf r$ be transverse positions in the source, lens and mask planes. Fresnel propagation over a distance $f$ multiplies by $e^{ikf}/(i\lambda f)$ and integrates with the phase $k|\mathbf u-\boldsymbol\xi|^2/(2f)$. The thin lens adds $-ku^2/(2f)$. A second propagation over $f$ then gives

$$U(\mathbf r)=\frac{e^{2ikf}}{(i\lambda f)^2}\int d^2\xi\,U_s(\boldsymbol\xi)\int d^2u\,
\exp\left\{\frac{ik}{2f}\left[|\mathbf u-\boldsymbol\xi|^2-u^2+|\mathbf r-\mathbf u|^2\right]\right\}.$$

The lens is taken to be wide enough that its edge cuts off no relevant light. Expanding the bracket and completing the square gives

$$\begin{aligned}
|\mathbf u-\boldsymbol\xi|^2-u^2+|\mathbf r-\mathbf u|^2
&=u^2-2\mathbf u\cdot(\boldsymbol\xi+\mathbf r)+\xi^2+r^2\\
&=|\mathbf u-\boldsymbol\xi-\mathbf r|^2-|\boldsymbol\xi+\mathbf r|^2+\xi^2+r^2\\
&=|\mathbf u-\boldsymbol\xi-\mathbf r|^2-2\boldsymbol\xi\cdot\mathbf r .
\end{aligned}$$

The separate quadratic phases in $\xi$ and $r$ have cancelled. After a shift of origin, the lens integral is a Gaussian integral with an imaginary exponent. In one dimension $\int e^{i\alpha w^2}dw=\sqrt{i\pi/\alpha}$, so in two dimensions, with $\alpha=k/(2f)$, it equals $i\pi/\alpha=2\pi if/k=i\lambda f$. This cancels one of the two factors in the denominator:

$$U(\mathbf r)=\frac{e^{2ikf}}{i\lambda f}\int U_s(\boldsymbol\xi)\,e^{-ik\boldsymbol\xi\cdot\mathbf r/f}\,d^2\xi .$$

Each source point thus becomes a plane wave at the mask, with transverse direction cosines $-\boldsymbol\xi/f$.

Spatial incoherence means that different source points have no average correlation:

$$\langle U_s(\boldsymbol\xi_1)U_s^*(\boldsymbol\xi_2)\rangle=\kappa I_s(\boldsymbol\xi_1)\,\delta(\boldsymbol\xi_1-\boldsymbol\xi_2).$$

The constant $\kappa$ has the dimension of area, because the two-dimensional delta function has that of inverse area. It stands for a correlation patch too small to resolve. In the product of two mask fields the constant phase $e^{2ikf}$ cancels, and the delta function removes one source integral:

$$\langle U(\mathbf r_1)U^*(\mathbf r_2)\rangle
=\frac{\kappa}{(\lambda f)^2}\int I_s(\boldsymbol\xi)\,
e^{-ik\boldsymbol\xi\cdot(\mathbf r_1-\mathbf r_2)/f}\,d^2\xi .$$

Setting $\mathbf r_1=\mathbf r_2$ shows that the mask intensity is uniform in this model. Division by it cancels $\kappa$ and the prefactor. With $\boldsymbol\Delta=\mathbf r_1-\mathbf r_2$,

$$\mu(\boldsymbol\Delta)=
\frac{\int I_s(\boldsymbol\xi)e^{-ik\boldsymbol\xi\cdot\boldsymbol\Delta/f}\,d^2\xi}
{\int I_s(\boldsymbol\xi)\,d^2\xi}.$$

This is the van Cittert–Zernike theorem for Köhler illumination: the coherence function is the normalized Fourier transform of the source intensity.

Now let $I_s$ be constant inside a disk of radius $a$ and zero outside. Choose the polar axis along $\boldsymbol\Delta$ and write $\Delta=|\boldsymbol\Delta|$. The denominator is $I_s\pi a^2$, hence

$$\mu=\frac{1}{\pi a^2}\int_0^a\rho\,d\rho\int_0^{2\pi}d\varphi\,
e^{-ik\rho\Delta\cos\varphi/f}.$$

To do the angular integral, expand the exponential in powers of $q\cos\varphi$, with $q=k\rho\Delta/f$. Odd powers integrate to zero. The angular mean of $\cos^{2m}\varphi$ is $(2m)!/[4^m(m!)^2]$, so

$$\frac1{2\pi}\int_0^{2\pi}e^{-iq\cos\varphi}d\varphi
=\sum_{m=0}^{\infty}\frac{(-1)^m}{(m!)^2}\left(\frac q2\right)^{2m}=J_0(q).$$

Put $\rho=av$ and define $x=ka\Delta/f$. The factor $2\pi a^2$ from the integration, divided by $\pi a^2$, leaves

$$\mu=2\int_0^1vJ_0(xv)\,dv=\frac2{x^2}\int_0^x tJ_0(t)\,dt .$$

The remaining integral follows from the series for $J_1$:

$$tJ_1(t)=\sum_{m=0}^{\infty}\frac{(-1)^m t^{2m+2}}{2^{2m+1}m!(m+1)!}.$$

Differentiation brings down $2m+2=2(m+1)$, which turns the coefficient into $(-1)^m/[2^{2m}(m!)^2]$. The result is the series for $tJ_0(t)$. Therefore $\int_0^xtJ_0(t)dt=xJ_1(x)$, and

$$\boxed{\mu(\Delta)=\frac{2J_1(x)}{x},\qquad
x=\frac{2\pi s_0\Delta}{\lambda},\qquad s_0=\frac af.}$$

The value at $x=0$ is the limit, $1$.

In a projection scanner, $s_0$ is fixed by the wafer-side numerical aperture $NA$, the reduction factor $M$, and the ratio $\sigma$ of the source-image radius to the pupil radius. Under the sine condition, the pupil edge corresponds to a direction cosine $NA/M$ on the mask side, in air. The edge of the source image is a fraction $\sigma$ of this, so

$$s_0=\frac{\sigma NA}{M}.$$

Here $\Delta$ is a mask distance. In terms of the wafer distance $\Delta_w=\Delta/M$, the same argument is $x=2\pi\sigma NA\,\Delta_w/\lambda$. The illumination angles determine $\mu$. The pupil radius enters because $\sigma$ measures those angles relative to it; at fixed $s_0$, changing the projection lens leaves the incident coherence unchanged.

For small separation the first terms of the series give

$$\mu=1-\frac{x^2}{8}+\frac{x^4}{192}-\cdots .$$

The quadratic term measures the spread of illumination directions. The mean square of one direction cosine over a uniform disk is $s_0^2/4$, and half the mean square phase difference is $\tfrac12k^2\Delta^2s_0^2/4=x^2/8$. As $s_0\to0$ at fixed separation, the illumination becomes coherent. At larger $x$, contributions from different parts of the disk cancel, first completely at $x=3.832$. Beyond this zero $\mu$ becomes negative: the fields at the two points are then, on average, partly in opposition. The first minimum follows from differentiating the series for $J_1(x)/x$ term by term, which gives

$$\frac{d\mu}{dx}=-\frac{2J_2(x)}x .$$

It lies at the first positive zero of $J_2$, $x=5.136$, where $\mu=-0.132$.

Here the condenser, with the source in its front focal plane, makes the function real for every pair of mask points. Without it, let the source disk illuminate a plane at distance $z$ directly. The paraxial path from $\boldsymbol\xi$ to $\mathbf r$ is $R\simeq z+|\mathbf r-\boldsymbol\xi|^2/(2z)$. The difference of two such paths is

$$R_1-R_2\simeq\frac{r_1^2-r_2^2}{2z}-\frac{\boldsymbol\xi\cdot\boldsymbol\Delta}{z}.$$

The first term does not depend on the source point and comes out of the integral as a phase:

$$\mu_{\rm free}=\exp\left[\frac{ik(r_1^2-r_2^2)}{2z}\right]
\frac{2J_1(ka\Delta/z)}{ka\Delta/z}.$$

Take $\lambda=193$ nm, $z=1$ m, $a=5$ mm, and two points $12\ \mu$m apart along a radius, centred $3$ mm from the axis. The phase is $k(3\ {\rm mm})(12\ \mu{\rm m})/(1\ {\rm m})=1.172$ rad. A direct sum of spherical waves gives magnitude $0.5932$ and phase $1.1720$ rad; the formula gives $0.5931$ and $1.1720$ rad. The magnitude is the disk result, but the phase is far from negligible.

A displaced source also produces a phase. If its centre has mean direction cosines $\mathbf s_c$ in the convention $\mathbf s=\boldsymbol\xi/f$, replacing $\mathbf s$ by $\mathbf s+\mathbf s_c$ multiplies $\mu$ by $e^{-ik\mathbf s_c\cdot\boldsymbol\Delta}$. The magnitude is unchanged. The real function therefore also requires the source to be centred.

The coherence depends on the shape of the source as well as on its size. For an annulus with outer direction cosine $s_0$ and inner direction cosine $\epsilon s_0$, where $0\le\epsilon<1$, subtract the transform of the inner disk from that of the outer one. The areas are in the ratio $\epsilon^2:1$, so

$$\mu_{\rm ann}=\frac{1}{1-\epsilon^2}
\left[\frac{2J_1(x)}x-\epsilon^2\frac{2J_1(\epsilon x)}{\epsilon x}\right]
=\frac{2\left[J_1(x)-\epsilon J_1(\epsilon x)\right]}{(1-\epsilon^2)x}.$$

In the thin-ring limit, all source points share one radius and the angular integral alone gives $\mu=J_0(x)$. The disk formula should not be applied to an annular or multipole source merely because the outer radius is the same.

To see how $\mu$ enters an image, consider two mask openings small enough that the incident field hardly varies across either one. Let $a_1$ and $a_2$ be the amplitudes they would contribute at a chosen image point under unit incident amplitude, including the action of the projection lens. With the incident intensity normalized to one, the mean image intensity is

$$\begin{aligned}
I_{\rm im}&=\left\langle|a_1U(\mathbf r_1)+a_2U(\mathbf r_2)|^2\right\rangle\\
&=|a_1|^2+|a_2|^2+2\operatorname{Re}(a_1a_2^*\mu).
\end{aligned}$$

The coherence function weights the interference term. If $|a_1|=|a_2|$ and their relative phase is varied, the intensity runs between $2|a_1|^2(1-|\mu|)$ and $2|a_1|^2(1+|\mu|)$. The fringe visibility, defined as the difference of these extremes divided by their sum, is $|\mu|$.

For a numerical case take $\lambda=193$ nm, $NA=1.35$, $\sigma=0.70$ and $M=4$. Then

$$s_0=\frac{0.70\times1.35}{4}=0.23625,$$

and the steepest illumination ray makes an angle of $13.7^\circ$ with the axis. The separation at the first zero is

$$\Delta_0=\frac{3.832}{2\pi}\,\frac{193\ {\rm nm}}{0.23625}\simeq498\ {\rm nm}$$

on the mask, or $125$ nm on wafer scale. Coherence has fallen to one half at $288$ nm on the mask, or $72$ nm on wafer scale. The first minimum lies at $668$ nm on the mask.

At a mask separation of $400$ nm, $x=3.076$ and $\mu=0.2015$. Two equal contributions in phase give

$$\frac{I_{\rm im}}{|a_1|^2}=2(1+0.2015)=2.403 .$$

The incoherent value would be $2$ and the coherent value $4$, so the interference term has about one fifth of its coherent strength. If one opening reverses the phase of its amplitude, the sum becomes $2(1-0.2015)=1.597$. At the first minimum of $\mu$ the order is reversed: equal in-phase contributions give $2(1-0.132)=1.74$, less than the incoherent sum. These numbers hold for point-like openings. In a scalar thin-mask image with the same pupil, square openings $400$ nm apart give at the midpoint $2.42$, $2.48$ and $2.69$ instead of $2.403$ for mask widths of $50$, $100$ and $200$ nm. Openings narrower than the wavelength also lie beyond the thin-mask picture.

The statistical definition can be sampled directly by giving the source points independent random complex amplitudes. At $400$ nm, an average over $80\,000$ samples gives $0.2009-0.0045i$, against the predicted $0.2015$. The root-mean-square complex error is about $1/\sqrt{80\,000}=0.0035$, shared between the real and imaginary parts with about $0.0025$ each. The imaginary part lies $1.8$ standard deviations from zero, which is compatible with sampling noise.

These parameters are rough typical values for an argon-fluoride immersion scanner with conventional disk illumination. For an annular or multipole source, the transform of that source must be used instead. For a disk, real illuminators also depart from the assumed size, uniformity and centring. Over mask separations from zero to $1000$ nm, an error of $0.01$ in $\sigma$ changes $\mu$ by at most $0.014$. A quadratic fall of source intensity by $5\,\%$ from centre to edge changes it by at most $0.006$, and a source tilt of $1$ mrad by at most $0.005$. These are absolute changes of $\mu$ for assumed imperfections, not measured tool specifications.

The finite illumination angle brings a further qualification to the word "uniform". The scalar formula needs uniform $|U|^2$ per unit area of direction-cosine space. The energy flux through the mask carried by a plane wave is proportional to $|U|^2\cos\theta$. If the flux, rather than $|U|^2$, is uniform in that space, $|U|^2$ acquires the weight $1/\cos\theta$. The largest resulting change of $\mu$ over the same range is about $0.0032$; the weight also moves the first zero from $498.2$ to $496.3$ nm. A uniform source gives uniform flux in direction-cosine space when the condenser obeys the sine condition $\xi=f\sin\theta$, which the paraxial derivation cannot distinguish from $\xi=f\tan\theta$. With the tangent mapping and the same edge direction cosine, $\mu$ changes by up to $0.016$ and the first zero moves to $489$ nm.

Polarization produces a directional change in the correlation of a single field component. Suppose the source is polarized along $x$ and the condenser turns the field with each ray without loss. With ray azimuth $\varphi$, the $x$ component is $e_x=\cos\theta\cos^2\varphi+\sin^2\varphi$. Writing $s=\sin\theta$ and keeping terms through $s^2$,

$$\frac{e_x^2}{\cos\theta}\simeq
\left(1-s^2\cos^2\varphi\right)\left(1+\frac{s^2}{2}\right)
\simeq1-\frac{s^2}{2}\cos2\varphi .$$

Turning the separation from $x$ to $y$ reverses the sign of the $\cos2\varphi$ contribution to the transform. The leading changes are therefore equal and opposite. For the $x$ component, the full weights give a largest magnitude of $0.0063$ in both directions. If the correlations of all three field components are added, $e_x^2$ is replaced by $e_x^2+e_y^2+e_z^2=1$; only the weight $1/\cos\theta$ remains, and the directional change disappears. The longitudinal component carries $1.4\,\%$ of $|E|^2$. These figures concern light incident on the mask; diffraction by a thick mask and polarization in the high-aperture projection lens need a separate vector calculation.

A real source also has a finite correlation patch. Model its correlation as $I_s(\bar{\boldsymbol\xi})g(\boldsymbol\eta)$, where $\bar{\boldsymbol\xi}$ is the mean position, $\boldsymbol\eta$ the difference, and $g$ is much narrower than the source. With $\bar{\mathbf r}=(\mathbf r_1+\mathbf r_2)/2$, the transform phase contains

$$\boldsymbol\xi_1\cdot\mathbf r_1-\boldsymbol\xi_2\cdot\mathbf r_2
=\bar{\boldsymbol\xi}\cdot\boldsymbol\Delta+\boldsymbol\eta\cdot\bar{\mathbf r}.$$

The mutual intensity then factors into the source transform and an envelope $G(\bar{\mathbf r})$, the transform of $g$. Normalization multiplies the ideal $\mu$ by $G(\bar{\mathbf r})/\sqrt{G(\mathbf r_1)G(\mathbf r_2)}$. For a smooth envelope of width $W$, the terms linear in $\Delta$ cancel in this factor, leaving a correction of order $(\Delta/W)^2$. The factorized model assumes, however, that $I_s$ is smooth on the scale of the patch. At the sharp rim of a disk both source points must lie inside it, which trims the effective radius and gives a correction of first order: for a Gaussian patch with envelope $e^{-r^2/(2W^2)}$ and a pair centred on the axis, $\mu$ at $x=3.08$ rises by about $0.13\,\Delta/W$. With a rough field width of $100$ mm taken for $W$, $\Delta_0/W=5\times10^{-6}$, so both corrections are negligible away from sharp field edges.

Finite exposure time is more important, because the ensemble average is replaced by a time average. For independently fluctuating Gaussian source fields, let $\gamma(\tau)$ be the normalized temporal correlation and $\tau_c=\int|\gamma|^2d\tau$. At a zero of $\mu$, the time correlation of the product $U_1U_2^*$ is $I_1I_2|\gamma(\tau)|^2$. Averaging over a time $T\gg\tau_c$ gives a normalized variance $\tau_c/T=1/N$. For a Gaussian line of full width $\Delta\lambda$ at half maximum,

$$\tau_c=\sqrt{\frac{2\ln2}{\pi}}\,\frac{\lambda^2}{c\,\Delta\lambda}.$$

Rough values of $0.2$ pm linewidth and $40$ pulses of $100$ ns give $\tau_c=0.41$ ns, $N\simeq9700$ and a root-mean-square residual coherence of about $0.01$. This is comparable with the effect of the assumed error in $\sigma$. It is an estimate for one polarization, and a laser illuminator whose source points do not fluctuate independently can differ from it. The quasi-monochromatic assumption itself is well satisfied: at $\Delta_0$ the path delay $s_0\Delta_0$ is about $10^{-6}$ of the coherence length $c\tau_c$. The numerical output lists $\mu$ at further mask separations.

## Values computed for the example and the checks

```
wavelength = 193 nm
NA = 1.35, sigma = 0.70, reduction M = 4
s0 = 0.2362, largest angle = 13.67 deg
half coherence: x = 2.2151, mu = 0.5000
  separation: mask 288.0 nm, wafer 72.0 nm
first zero: x = 3.8317, mu = -0.0000
  separation: mask 498.2 nm, wafer 124.5 nm
first minimum: x = 5.1356, mu = -0.1323
  separation: mask 667.7 nm, wafer 166.9 nm
mask separation (nm), x, mu:
  100  0.7691  0.9279
  200  1.5382  0.7320
  300  2.3074  0.4668
  400  3.0765  0.2015
  500  3.8456  -0.0029
  600  4.6147  -0.1127
  700  5.3838  -0.1284
  800  6.1530  -0.0793
  900  6.9221  -0.0082
  1000  7.6912  0.0467
two openings, mask separation = 400 nm
  mu = 0.2015, fringe visibility = 0.2015
  summed intensity / one opening = 2.4031
random-source mu there = 0.2009 -0.0045i
  number of random samples = 80000
free space: z = 1.0 m, source radius = 5.0 mm
  pair centre 3.0 mm, separation 12.0 um
  spherical waves: |mu| 0.5932, arg 1.1720 rad
  formula: |mu| 0.5931, arg 1.1720 rad
largest change of mu, mask separations 0 to 1000 nm:
  sigma error 0.01: 0.0138
  edge intensity lower by 5 %: 0.0057
  source tilt 1.0 mrad: 0.0049
  1/cos(theta) weight: 0.0032
  x-polarized Ex, separation along x: 0.0063
  x-polarized Ex, separation along y: 0.0063
zero with 1/cos(theta) weight = 496.3 nm on mask
longitudinal share of |E|^2 = 1.40 %
linewidth (FWHM) = 0.2 pm
pulse length = 100 ns, pulses = 40
coherence time = 0.413 ns
independent coherence times N = 9693
residual random |mu| at the zero = 0.0102
path delay / coherence length at the zero = 9.5e-07
illuminated field width = 100 mm
zero separation / field width = 5.0e-06
```
